# Slab and Rod Readings of Thermal Conductivity in Monoclinic Ga2O3

**Q.** I have a wafer of monoclinic $\beta$-Ga2O3 and a thin rod cut along the wafer normal. Both carry heat along the same direction $\mathbf n$ of the same crystal. Surely both give the same conductivity?

**A.** Let us fix what is measured. Fourier's law in a homogeneous crystal is $\mathbf q=-\mathsf k\nabla T$, with a tensor $\mathsf k$ that is positive definite and, by Onsager reciprocity without a magnetic field, symmetric. The twofold symmetry about the $b$ axis reverses both directions perpendicular to $b$. An element that couples $b$ to either of them would change sign, so it vanishes. The element coupling two perpendicular directions within the mirror plane (the $a$-$c$ plane) survives. Thus $b$ is a principal axis, while symmetry does not fix the other two principal axes within the plane.

Each sample is a right prism of length $L$ along the unit vector $\mathbf n$ and section $A$, with isothermal ends and insulated sides. Its reading is
$$k_{\rm eff}=\frac{QL}{A\,\Delta T}.$$
Here $\mathbf n$ is a Cartesian direction. The normal of the (100) plane is not the lattice vector [100] in a monoclinic cell, so "the same direction" must mean the same $\mathbf n$.

**Q.** Fine. What does the wafer read?

**A.** Far from its rim, each face is at one temperature, so $T$ depends on the coordinate $z$ along $\mathbf n$ alone, and $\nabla T=\mathbf n\,dT/dz$. Then
$$\mathbf n\cdot\mathbf q=-(\mathbf n\cdot\mathsf k\mathbf n)\frac{dT}{dz},\qquad k_{\rm slab}=k_{nn}\equiv\mathbf n\cdot\mathsf k\mathbf n .$$
The flux $-\mathsf k\mathbf n\,dT/dz$ may be oblique. In a wide slab nothing stops its sideways part until the rim.

**Q.** And the rod has the same gradient along $\mathbf n$.

**A.** Apart from a small end correction that fades as the rod lengthens, it has the same axial gradient for the same drop and length, but another gradient vector. The insulated walls forbid sideways flux, so far from the ends $\mathbf q=q\,\mathbf n$. Inverting Fourier's law,
$$\nabla T=-q\,\mathsf k^{-1}\mathbf n,\qquad \mathbf n\cdot\nabla T=-q\,(\mathsf k^{-1})_{nn},$$
$$k_{\rm rod}=\frac{1}{(\mathsf k^{-1})_{nn}} .$$
For $\mathbf n$ in the mirror plane, let $\mathbf t$ be the perpendicular direction in that plane. The condition $q_t=0$ reads $k_{tt}\partial_tT+k_{nt}\partial_nT=0$, so $\partial_tT=-(k_{nt}/k_{tt})\,\partial_nT$. Insertion in $q_n=-k_{nn}\partial_nT-k_{nt}\partial_tT$ gives
$$k_{\rm rod}=k_{nn}-\frac{k_{nt}^2}{k_{tt}} .$$
The rod builds up a transverse temperature difference that opposes the sideways flow and also reduces the axial flow.

**Q.** Is the rod value lower for every cut?

**A.** Not for every cut. Write $1=\mathbf n\cdot\mathbf n=(\mathsf k^{1/2}\mathbf n)\cdot(\mathsf k^{-1/2}\mathbf n)$. The Cauchy-Schwarz inequality gives
$$1\le k_{nn}(\mathsf k^{-1})_{nn},\qquad\text{so}\qquad k_{\rm rod}\le k_{nn}.$$
Equality requires the two vectors to be parallel, that is $\mathsf k\mathbf n=c\,\mathbf n$. The rod value is therefore strictly smaller unless $\mathbf n$ is a principal axis. Along $b$ the two agree.

In the mirror plane, with principal values $k_1,k_2$ and $\mathbf n$ at angle $\theta$ from the first axis,
$$\frac{k_{nn}}{k_{\rm rod}}=(k_1\cos^2\theta+k_2\sin^2\theta)\left(\frac{\cos^2\theta}{k_1}+\frac{\sin^2\theta}{k_2}\right).$$
Multiplying out and using $\cos^4\theta+\sin^4\theta=1-2\cos^2\theta\sin^2\theta$,
$$\frac{k_{nn}}{k_{\rm rod}}=1+\cos^2\theta\sin^2\theta\left(\frac{k_1}{k_2}+\frac{k_2}{k_1}-2\right)=1+\sin^2(2\theta)\,\frac{(k_1-k_2)^2}{4k_1k_2}.$$

**Q.** You dropped the rim of the slab and the ends of the rod. The rod's ends are isothermal, which contradicts your oblique gradient. How do I know the ends do not decide the answer?

**A.** By bounding their effect. Write $T=T_0+(\Delta T/L)\,u$, with $u=0$ at $z=0$ and $u=L$ at $z=L$. Let $\mathbf j=\mathsf k\nabla u$; the heat flux is $-(\Delta T/L)\,\mathbf j$, and the heat flows toward $-\mathbf n$. The reading is the mean of $j_n$ over a section. With $\langle\cdot\rangle$ the volume mean, $\nabla\cdot\mathbf j=0$ and no flow through the sides, the divergence theorem gives
$$\langle\nabla u\cdot\mathsf k\nabla u\rangle=\frac{1}{AL}\oint u\,\mathbf j\cdot d\mathbf S=\frac{1}{A}\int_{z=L}j_n\,dA=k_{\rm eff}.$$

Take a trial $v=u+w$ with the same end values, so $w=0$ on the ends. The cross term $2\langle\nabla w\cdot\mathbf j\rangle$ vanishes by the same theorem, and the term quadratic in $w$ is not negative. Hence
$$k_{\rm eff}\le\langle\nabla v\cdot\mathsf k\nabla v\rangle. \tag{1}$$

Next take a trial flux $\mathbf p$ with $\nabla\cdot\mathbf p=0$, no flow through the sides and $\langle p_n\rangle=P$. The theorem gives $\langle\mathbf p\cdot\nabla u\rangle=P$. Cauchy-Schwarz for $\mathsf k^{-1/2}\mathbf p$ and $\mathsf k^{1/2}\nabla u$ then yields $P^2\le\langle\mathbf p\cdot\mathsf k^{-1}\mathbf p\rangle\,k_{\rm eff}$, or
$$\frac1{k_{\rm eff}}\le\frac{\langle\mathbf p\cdot\mathsf k^{-1}\mathbf p\rangle}{P^2}, \tag{2}$$
with equality for the true flux. The choices $v=z$ and $\mathbf p=\mathbf n$ give, for any length and section,
$$k_{\rm rod}\le k_{\rm eff}\le k_{nn}.$$

**Q.** That confines the reading, but it does not show that a long rod reaches the lower end.

**A.** For that we need a better trial temperature. Let $\mathbf s=k_{\rm rod}\mathsf k^{-1}\mathbf n$. It satisfies $\mathbf s\cdot\mathbf n=1$, so $\mathbf s=\mathbf n+\mathbf s_t$ with $\mathbf s_t\perp\mathbf n$, and $\mathsf k\mathbf s=k_{\rm rod}\mathbf n$. Measure the transverse position $\mathbf r_t$ from the centroid of the section and take
$$v=z+[1-\psi(z)]\,\mathbf s_t\cdot\mathbf r_t,\qquad\psi(0)=\psi(L)=1 .$$
The ends are isothermal, and where $\psi$ is small the gradient is the oblique one. Explicitly,
$$\nabla v=\mathbf s+\mathbf w,\qquad\mathbf w=-\psi\,\mathbf s_t-\psi'(\mathbf s_t\cdot\mathbf r_t)\,\mathbf n .$$
In (1) the first term is $\mathbf s\cdot\mathsf k\mathbf s=k_{\rm rod}$. The cross term $2k_{\rm rod}\,\mathbf n\cdot\mathbf w$ is linear in $\mathbf r_t$ and averages to zero, as does the mixed term of $\mathbf w\cdot\mathsf k\mathbf w$. With $\Delta=k_{nn}-k_{\rm rod}$,
$$\mathbf s_t\cdot\mathsf k\mathbf s_t=(\mathbf s-\mathbf n)\cdot\mathsf k(\mathbf s-\mathbf n)=k_{\rm rod}-2k_{\rm rod}+k_{nn}=\Delta .$$
Let $\rho^2$ be the section mean of $(\mathbf s_t\cdot\mathbf r_t)^2$, and $\lambda^2=\rho^2k_{nn}/\Delta$. Then
$$k_{\rm eff}\le k_{\rm rod}+\frac{\Delta}{L}\int_0^L(\psi^2+\lambda^2\psi'^2)\,dz .$$
The integral is least when $\lambda^2\psi''=\psi$, so $\psi=\cosh[(z-L/2)/\lambda]/\cosh(L/2\lambda)$. Integration by parts gives its value $\lambda^2[\psi\psi']_0^L=2\lambda\tanh(L/2\lambda)$. Therefore
$$k_{\rm eff}\le k_{\rm rod}+\Delta\,F\!\left(\frac{L}{2\lambda}\right),\qquad F(x)=\frac{\tanh x}{x}. \tag{3}$$
For $\mathbf n$ in the mirror plane and a rectangular section of width $W$ along $\mathbf t$, $\rho^2=(k_{nt}/k_{tt})^2W^2/12$ and $\Delta=k_{nt}^2/k_{tt}$, so $\lambda=W\sqrt{k_{nn}/(12k_{tt})}$. As $L/W\to\infty$, $F\to0$ and the reading is squeezed onto $k_{\rm rod}$.

**Q.** Does the slab's rim yield to the same treatment?

**A.** Yes, with flux in place of temperature. Let the section be a rectangle with an edge of length $W$ along $x$, the direction of the tangential part of $\mathsf k\mathbf n=k_{nn}\mathbf n+j_t\mathbf e_x$. With $\zeta=z-L/2$, take
$$\mathbf p=(1-\eta)\,j_t\,\mathbf e_x+(k_{nn}+\zeta j_t\eta')\,\mathbf n,\qquad\eta(\pm W/2)=1 .$$
Its divergence is $-\eta'j_t+\eta'j_t=0$, nothing crosses the sides, and $P=k_{nn}$ because $\zeta$ averages to zero. Write $\mathbf p=\mathsf k\mathbf n+\mathbf v$, with $\mathbf v=-\eta j_t\mathbf e_x+\zeta j_t\eta'\mathbf n$. The first term in (2) is $\mathbf n\cdot\mathsf k\mathbf n=k_{nn}$. The cross term $2\mathbf n\cdot\mathbf v$ and the mixed term of $\mathbf v\cdot\mathsf k^{-1}\mathbf v$ are odd in $\zeta$ and vanish on averaging. Since $j_t\mathbf e_x=\mathsf k\mathbf n-k_{nn}\mathbf n$,
$$j_t^2(\mathsf k^{-1})_{xx}=k_{nn}-2k_{nn}+\frac{k_{nn}^2}{k_{\rm rod}}=k_{nn}^2D,\qquad D=\frac1{k_{\rm rod}}-\frac1{k_{nn}} .$$
With $\langle\zeta^2\rangle=L^2/12$, division by $P^2$ gives
$$\frac1{k_{\rm eff}}\le\frac1{k_{nn}}+\frac DW\int_{-W/2}^{W/2}(\eta^2+\mu^2\eta'^2)\,dx,\qquad\mu^2=\frac{j_t^2L^2}{12\,k_{nn}^2k_{\rm rod}D} .$$
This is the integral already minimized, so
$$\frac1{k_{\rm eff}}\le\frac1{k_{nn}}+D\,F\!\left(\frac{W}{2\mu}\right). \tag{4}$$
In the mirror plane $j_t=k_{nt}$ and $D=\Delta/(k_{nn}k_{\rm rod})$, which reduce $\mu$ to $L\sqrt{k_{tt}/(12k_{nn})}$. As $W/L\to\infty$ the reading tends to $k_{nn}$.

**Q.** Put numbers on it. Is the difference worth a second sample?

**A.** Take round model values: 16 and 10 W/(m K) in the mirror plane and 25 W/(m K) along $b$. Put $\mathbf n$ in the plane at $35^\circ$ from the stronger axis. Then
$$k_{nn}=16\cos^2 35^\circ+10\sin^2 35^\circ=14.03,\qquad k_{tt}=11.97,$$
$$k_{nt}=(10-16)\sin35^\circ\cos35^\circ=-2.82,\qquad k_{\rm rod}=14.03-\frac{2.82^2}{11.97}=13.36,$$
all in W/(m K). The ratio is 1.050.

Let the wafer be 0.5 mm thick and 10 mm square, and the rod 2 mm long and 0.2 mm square, both with edges along $\mathbf t$ and $b$. For the rod, (3) allows at most 13.404 W/(m K); for the wafer, (4) requires at least 14.007 W/(m K). Minimizing (1) and (2) numerically over piecewise-bilinear temperatures and stream functions brackets the readings more closely: about 13.40 for the rod and 14.01 for the wafer. These real shapes thus keep most of the ideal gap of 0.66 W/(m K).

With a drop of 2 K on each sample, the limiting formulas give
$$Q_{\rm slab}=14.03\times\frac{(10^{-2})^2\times2}{5\times10^{-4}}=5.61\ {\rm W},$$
$$Q_{\rm rod}=13.36\times\frac{(2\times10^{-4})^2\times2}{2\times10^{-3}}=5.34\times10^{-4}\ {\rm W}.$$
In the slab the flux leans $11.4^\circ$ from $\mathbf n$. In the rod the gradient leans $13.2^\circ$, and the two walls normal to $\mathbf t$ differ by $(2.82/11.97)\times(2\ {\rm K}/2\ {\rm mm})\times0.2\ {\rm mm}=0.047$ K. The walls normal to $b$ show no such difference. Two thermometers 1 mm apart along the rod, on opposite $\mathbf t$ walls, would mix 0.047 K into an axial drop of about 1 K, an error about as large as the gap itself.

**Q.** Your bounds used the same algebra as the limits. Is there a check that does not?

**A.** Solve the heat equation for two rods, 5 and 6 widths long. Their end effects nearly cancel in the difference of resistances, which gives 13.3624 W/(m K), equal to $k_{\rm rod}$ to the digits shown. The difference of conductance between slabs 5 and 6 thicknesses wide gives 14.0261 W/(m K), equal to $k_{nn}$ in the same sense. For $\mathbf n$ at equal angles to all three principal axes, three-dimensional solutions treated in the same spirit give 17.000 for the slab and 14.815 W/(m K) for the rod. The formulas give $(16+10+25)/3$ and $3/(1/16+1/10+1/25)$, the same numbers.

**Q.** Five per cent is small. Can the gap be larger?

**A.** In the mirror plane of this model the largest gap is $36/640\approx5.6\%$, reached at $45^\circ$. Tilting $\mathbf n$ toward $b$ does more. Let $m$ and $M$ be the smallest and largest principal values. Every principal value $\kappa$ obeys $(\kappa-m)(M-\kappa)\ge0$, hence $\kappa+mM/\kappa\le m+M$. Averaging with the squared components of $\mathbf n$ as weights,
$$k_{nn}+\frac{mM}{k_{\rm rod}}\le m+M .$$
The left side is at least $2\sqrt{mM\,k_{nn}/k_{\rm rod}}$, so
$$\frac{k_{nn}}{k_{\rm rod}}\le\frac{(m+M)^2}{4mM}=\frac{35^2}{4\times10\times25}=1.225 .$$
The bound is reached midway between $b$ and the weak axis, where the slab reads 17.5 and the rod 14.3 W/(m K).

**Q.** How much of this survives in a real measurement on Ga2O3?

**A.** The principal values are of the rough size found for $\beta$-Ga2O3 near room temperature, roughly 10 to 27 W/(m K) with the largest along $b$. The in-plane values and the angle are choices, so the 5% belongs to the model. The gap goes as the squared in-plane difference divided by $4k_1k_2$: its largest in-plane value is 2.9% for principal values of 14 and 10 W/(m K), and 1.2% for 14.5 and 11.7 W/(m K). A real in-plane cut may therefore show a gap no larger than the errors below. Several neglected effects must be weighed against it:

- **Contacts.** An unrecognized series resistance of $L(1/k_{\rm rod}-1/k_{nn})=1.8$ mm² K/W would make the wafer read like the ideal rod.
- **Radiation.** For black walls, $h=4\sigma T^3=6.1$ W/(m² K) at 300 K. With the surroundings at the cold-end temperature, the excess temperature obeys $\vartheta''=m_r^2\vartheta$ with $m_r^2=4h/(k_{\rm rod}W)$. Its solution, proportional to $\sinh[m_r(L-x)]$ at distance $x$ from the hot end, raises the hot-end heat flow by the factor $m_rL\coth(m_rL)$, here by 1.2%. A longer or thinner rod suffers more. This figure assumes vacuum: conduction through still air to a shield 1 to 5 mm away gives $h$ of roughly 50 to 100 W/(m² K) and, by the same formula, an excess of 10 to 20%, larger than the gap.
- **Orientation.** One degree more tilt from the strong axis lowers $k_{nn}$ by 0.7% and $k_{\rm rod}$ by 0.8%, so the comparison suffers mainly when the two cuts are misaligned with each other.
- **Temperature.** If all elements scale as $1/T$, the readings at 400 K fall to 10.5 and 10.0 W/(m K) and their ratio stays. If the strong in-plane value falls as $T^{-1.2}$ instead, the ratio drops to 1.038.
- **Size.** A grey phonon estimate, $3k_{nn}/(Cv)$ with rough values $C=3$ MJ/(m³ K) and $v=4$ km/s, gives a mean free path of 3.5 nm, far below the rod's side. It pairs the heat capacity of all branches with an acoustic speed and does not resolve phonons with much longer paths, so it neither bounds the size effect in the rod at the per cent level nor licenses the bulk tensor in thin films.

A transistor breaks a more basic assumption: its heat enters through a small hot region, so the die has neither two isothermal faces nor a uniform axial flux. Its temperature must be computed with the full tensor. A wafer reading supplies $k_{nn}$ for that tensor and a rod reading supplies $1/(\mathsf k^{-1})_{nn}$; entering the rod value as $k_{nn}$ would, in this example, overstate the drop across a wide slab at fixed heat flow by 5%.

## Numbers as computed

```
Model principal values, mirror plane: 16.0, 10.0 W/(m K)
Model principal value along b: 25.0 W/(m K)
Angle of n from stronger in-plane axis: 35.0 deg
k_nn, k_tt, k_nt: 14.0261, 11.9739, -2.8191 W/(m K)
Slab limit k_nn: 14.0261 W/(m K)
Rod limit 1/(k^-1)_nn: 13.3624 W/(m K)
Gap: 0.6637 W/(m K); ratio slab/rod: 1.0497
Slab limit from solved fields: 14.0261 W/(m K)
Rod limit from solved fields: 13.3624 W/(m K)
n at equal angles to all axes, slab: formula 17.000, fields 17.000 W/(m K)
n at equal angles to all axes, rod: formula 14.815, fields 14.815 W/(m K)
k_eff in W/(m K) against width/length:
  W/L | derived lower | flux elements | temp. elements | derived upper
   0.10 | 13.3697 | 13.3998 | 13.4001 | 13.4038
   0.25 | 13.4050 | 13.4565 | 13.4572 | 13.4660
   1.00 | 13.6803 | 13.7085 | 13.7112 | 13.7446
   4.00 | 13.9338 | 13.9416 | 13.9423 | 13.9928
  20.00 | 14.0075 | 14.0092 | 14.0093 | 14.0246
Square, n at 45 deg: solved 12.6494, geometric mean 12.6491 W/(m K)
Largest in-plane ratio (45 deg): 1.0562
n midway between b and weak axis: slab 17.500, rod 14.286 W/(m K)
Largest ratio over all n: formula 1.2250, sampled 1.2250
Slab thickness, width: 0.5, 10.0 mm
Rod length, side: 2.0, 0.2 mm
Temperature drop: 2.0 K about 300 K
Heat flow, square slab: 5.610 W
Heat flow, rod: 0.5345 mW
Tilt of flux from n in slab: 11.36 deg
Tilt of gradient from n in rod: 13.25 deg
Temperature difference across rod: 47.1 mK
Radiative coefficient, black surface: 6.12 W/(m2 K)
Radiation raises rod hot-end heat flow by: 1.22 %
Contact resistance that hides the gap in slab: 1.77 mm2 K/W
Change of k_nn for 1 deg more tilt: -0.71 %
Shift of reading by 1/T law over the drop: 3.70 ppm
At 400 K, common 1/T law: slab 10.520, rod 10.022 W/(m K)
At 400 K, strong axis as T^-1.2: ratio 1.0381
Rough heat capacity: 3.0 MJ/(m3 K); sound speed: 4.0 km/s
Grey phonon mean free path: 3.5 nm
Mean free path / rod side: 1.8e-05
```
